# Depolarizing field of an unscreened ferroelectric needle: test program

```python
"""Depolarizing field of an unscreened, uniformly polarized prolate spheroid.

Result under test: inside the body D = eps0*eps_b*E + P, with P axial and
prescribed, and the field is uniform, opposite to P, of magnitude
    E = kappa*P/eps0,   kappa = N/(1 + N*(eps_b - 1)),
    N = (1 - e^2)/e^2 * (artanh(e)/e - 1),   e^2 = 1 - 1/r^2.
r: aspect ratio (long/short semi-axis); N: axial depolarizing factor;
eps_b: relative background permittivity; P: ferroelectric polarization.
The independent road is a boundary-integral solution of the dielectric
problem, which uses neither spheroidal coordinates nor N.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import ellipkm1, ellipe

eps0, q_e, hbar = const.epsilon_0, const.e, const.hbar
MV_CM = 1e8  # V/m in one MV/cm


def depol_factor(r):
    e = np.sqrt(1 - 1 / r**2)
    return (1 - e**2) / e**2 * (np.arctanh(e) / e - 1)


def field_coefficient(n_factor, eps_b):
    return n_factor / (1 + n_factor * (eps_b - 1))


def ring_distances(rho, z, rho_s, z_s):
    """Squared least and greatest distance from a point to a source ring."""
    dz2 = (z - z_s)**2
    return (rho - rho_s)**2 + dz2, (rho + rho_s)**2 + dz2


def boundary_solution(r, eps_b, n):
    """Surface potential for P/eps0 = 1, short semi-axis 1, long semi-axis r.

    Green's identities on both sides and the jump of normal D give
    phi(x) + (eps_b-1)*Int (phi(y)-phi(x)) dG/dn_y dS = Int G n_z dS.
    Returns the slope of phi against z and the largest relative nonlinearity.
    """
    x, w = np.polynomial.legendre.leggauss(n)
    theta, weight = (x + 1) * np.pi / 2, w * np.pi / 2
    rho, z = np.sin(theta), r * np.cos(theta)
    # Double-layer matrix, integrated over the azimuth by elliptic integrals.
    R, Z, S, T = rho[:, None], z[:, None], rho[None, :], z[None, :]
    near, far = ring_distances(R, Z, S, T)
    near = near + np.eye(n)  # the diagonal is discarded below
    i1 = 4 * ellipkm1(near / far) / np.sqrt(far)
    i3 = 4 * ellipe(1 - near / far) / (near * np.sqrt(far))
    i3cos = ((R**2 + S**2 + (Z - T)**2) * i3 - i1) / (2 * R * S)
    n_rho, n_z = r * np.sin(theta), np.cos(theta)  # normal times arc element
    layer = n_rho * (R * i3cos - S * i3) + n_z * (Z - T) * i3
    layer = layer * S * weight / (4 * np.pi)
    np.fill_diagonal(layer, 0.0)
    matrix = (eps_b - 1) * layer
    matrix += np.diag(1 - (eps_b - 1) * layer.sum(axis=1))
    # Potential of the charge P.n, with nodes crowded at the log singularity.
    x, w = np.polynomial.legendre.leggauss(80)
    u, wu = (x + 1) / 2, w / 2
    source = np.zeros(n)
    for end in (0.0, np.pi):
        span = (end - theta)[:, None]
        t = theta[:, None] + span * u**3
        near, far = ring_distances(R, Z, np.sin(t), r * np.cos(t))
        kernel = ellipkm1(near / far) / (np.pi * np.sqrt(far))
        density = np.sin(t) * np.cos(t) * np.abs(span) * 3 * u**2
        source += (kernel * density) @ wu
    phi = np.linalg.solve(matrix, source)
    slope = phi @ z / (z @ z)
    return slope, np.max(np.abs(phi - slope * z)) / np.max(np.abs(phi))


# Inputs; those marked rough are typical magnitudes, not measured results.
aspect, eps_b, P = 10.0, 10.0, 0.3
short_axis = 5e-9
long_axis = aspect * short_axis
chi = 150.0             # rough small-signal axial susceptibility at P0
gap = 3.2 * q_e         # rough band gap
lattice = 0.4e-9        # rough lattice constant
breakdown = 2 * MV_CM   # rough thin-film breakdown field

# The outer potential is harmonic: test in cylindrical coordinates.
mp.mp.dps = 30


def outer_potential(rho, z):
    d1, d2 = mp.sqrt(rho**2 + (z + 1)**2), mp.sqrt(rho**2 + (z - 1)**2)
    xi, eta = (d1 + d2) / 2, (d1 - d2) / 2
    return eta * (xi * mp.acoth(xi) - 1)


spot = (mp.mpf("0.7"), mp.mpf("0.9"))
d_rr = mp.diff(outer_potential, spot, (2, 0))
d_r = mp.diff(outer_potential, spot, (1, 0))
d_zz = mp.diff(outer_potential, spot, (0, 2))
assert abs(d_rr + d_r / spot[0] + d_zz) < 1e-8 * abs(d_zz)

# Wronskian that simplifies the boundary condition.
s = sp.symbols("s", positive=True)
q1 = s * sp.log((s + 1) / (s - 1)) / 2 - 1
assert sp.simplify(s * sp.diff(q1, s) - q1 - 1 / (1 - s**2)) == 0

# Main test: boundary-integral solution against the formula.
N = depol_factor(aspect)
kappa = field_coefficient(N, eps_b)
N_num, bend_N = boundary_solution(aspect, 1.0, 200)
assert abs(N_num / N - 1) < 1e-5 and bend_N < 1e-5
kappa_coarse, _ = boundary_solution(aspect, eps_b, 200)
kappa_num, bend = boundary_solution(aspect, eps_b, 400)
# The subtracted kernel keeps a weak t*log(t) kink: expect errors below 2e-3.
assert abs(kappa_num / kappa - 1) < 2e-3 and bend < 2e-3
kappa_3, bend_3 = boundary_solution(3.0, eps_b, 300)
assert abs(kappa_3 / field_coefficient(depol_factor(3.0), eps_b) - 1) < 2e-3
assert bend_3 < 2e-3
kappa_ball, _ = boundary_solution(1.0, eps_b, 300)
assert abs(kappa_ball * (eps_b + 2) - 1) < 2e-3

E = kappa * P / eps0
assert abs(E / 1e9 - 0.58) < 0.005
E_sphere = field_coefficient(1 / 3, eps_b) * P / eps0
E_film = field_coefficient(1.0, eps_b) * P / eps0


def slender(r):
    return (np.log(2 * r) - 1) / r**2


assert abs(slender(1000.0) / depol_factor(1000.0) - 1) < 1e-4

# Vacuum field just outside the pole: Coulomb integral over total charge.
pole = P / eps0 - eps_b * E
height = aspect * (1 + 1e-5)


def pole_integrand(t):
    dz = height - aspect * np.cos(t)
    return np.sin(t) * np.cos(t) * dz / (np.sin(t)**2 + dz**2)**1.5 / 2


edges = [0, 1e-4, 1e-3, 1e-2, 0.1, 1, np.pi]
coulomb = sum(quad(pole_integrand, lo, hi, limit=200)[0]
              for lo, hi in zip(edges[:-1], edges[1:]))
pole_num = coulomb * (1 - (eps_b - 1) * kappa_num) * P / eps0
# The sampling point lies slightly above the surface, hence 0.5 percent.
assert abs(pole_num / pole - 1) < 5e-3


# Soft polarization: minimize over ferroelectric (p) and background (b) parts,
# both in units of P0; energy density in units of P0^2/(2*chi*eps0).
def relaxed_polarization(r):
    n_r = depol_factor(r)

    def energy(v):
        p, b = v
        well = -p**2 / 2 + p**4 / 4
        electric = n_r * (p + b)**2 / 2 + b**2 / (2 * (eps_b - 1))
        return well + 2 * chi * electric

    return abs(minimize(energy, [1.0, 0.0], method="BFGS",
                        options={"gtol": 1e-7}).x[0])


def softness(r):
    return 2 * chi * field_coefficient(depol_factor(r), eps_b)


p_needle, p_long = relaxed_polarization(aspect), relaxed_polarization(40.0)
assert softness(aspect) > 1 and p_needle < 1e-4
assert abs(p_long - np.sqrt(1 - softness(40.0))) < 1e-4
r_min = brentq(lambda r: softness(r) - 1, 5, 200)
assert relaxed_polarization(0.95 * r_min) < 1e-3
assert relaxed_polarization(1.05 * r_min) > 0.1

# Intrinsic coercive field of the same double well.
well_a = 1 / (2 * eps0 * chi)
coercive = 2 * well_a * P / (3 * np.sqrt(3))
p_grid = np.linspace(0, 1, 20001)
assert abs(np.max(well_a * P * (p_grid - p_grid**3)) / coercive - 1) < 1e-6


# Interband tunnelling: equal electron and hole masses, continuum two-band
# dispersion. The rate is crude and can be off by a factor of 100 or so: it
# leaves out motion across the field and lattice effects on the dispersion.
def tunnel_exponent(mass):
    return np.pi * np.sqrt(2 * mass) * gap**1.5 / (4 * hbar * q_e * E)


def tunnel_rate(mass):
    cells = 4 / 3 * np.pi * short_axis**2 * long_axis / lattice**3
    return cells * q_e * E * lattice / const.h * np.exp(-tunnel_exponent(mass))


m_e = const.m_e
area = quad(lambda y: np.sqrt(max(0.25 - y * y, 0.0)), -0.5, 0.5)[0]
wkb = 2 * np.sqrt(2 * m_e * gap) / hbar * gap / (q_e * E) * area
assert abs(wkb / tunnel_exponent(m_e) - 1) < 1e-6

# Charge needed at each end for full screening.
charges = P * np.pi * short_axis**2 / q_e
half = quad(lambda t: 2 * np.pi * np.sin(t) * np.cos(t), 0, np.pi / 2)[0]
assert abs(half * short_axis**2 * P / q_e / charges - 1) < 1e-9

drop = E * 2 * long_axis
E_eps5 = field_coefficient(N, 5.0) * P / eps0

print(f"Aspect ratio r: {aspect:.0f}")
print(f"Background permittivity eps_b: {eps_b:.0f}")
print(f"Polarization P: {P * 100:.0f} uC/cm2 = {P:.1f} C/m^2")
print(f"Width and length: {2e9*short_axis:.0f} nm, {2e9*long_axis:.0f} nm")
print(f"Eccentricity e: {np.sqrt(1 - 1 / aspect**2):.6f}")
print(f"artanh(e): {np.arctanh(np.sqrt(1 - 1 / aspect**2)):.6f}")
print(f"Depolarizing factor N: {N:.6f}")
print(f"N from surface-charge integral: {N_num:.6f}")
print(f"Slender-limit estimate of N: {slender(aspect):.6f}")
print(f"Background divisor 1+N(eps_b-1): {1 + N * (eps_b - 1):.5f}")
print(f"Field coefficient kappa: {kappa:.6f}")
print(f"kappa, boundary integral, 400 nodes: {kappa_num:.6f}")
print(f"Relative shift, 200 to 400 nodes: {kappa_coarse/kappa_num-1:.1e}")
print(f"Relative nonlinearity of potential: {bend:.1e}")
print(f"P/eps0: {P / eps0 / MV_CM:.1f} MV/cm")
print(f"DEPOLARIZING FIELD: {E / MV_CM:.3f} MV/cm = {E / 1e9:.4f} GV/m")
print(f"Field if P were total polarization: {N*P/eps0/MV_CM:.3f} MV/cm")
print(f"Field for eps_b = 5: {E_eps5 / MV_CM:.3f} MV/cm")
print(f"Field in sphere: {E_sphere / MV_CM:.2f} MV/cm")
print(f"Field in film: {E_film / MV_CM:.2f} MV/cm")
print(f"Film/needle ratio of fields: {E_film / E:.2f}")
print(f"Film/needle ratio of N: {1 / N:.1f}")
print(f"Vacuum field at pole: {pole / MV_CM:.0f} MV/cm")
print(f"Rough susceptibility chi: {chi:.0f}")
print(f"2*chi*kappa at r = 10: {softness(aspect):.2f}")
print(f"Relaxed P/P0 at r = 10: {p_needle:.3f}")
print(f"Relaxed P/P0 at r = 40: {p_long:.3f}")
print(f"Least aspect ratio for uniform polar state: {r_min:.1f}")
print(f"Intrinsic coercive field: {coercive / MV_CM:.3f} MV/cm")
print(f"Depolarizing/coercive field: {E / coercive:.1f}")
print(f"Rough breakdown field: {breakdown / MV_CM:.0f} MV/cm")
print(f"Depolarizing/breakdown field: {E / breakdown:.1f}")
print(f"End-to-end voltage: {drop:.1f} V")
print(f"Rough band gap: {gap / q_e:.1f} eV")
print(f"Length over which drop equals gap: {gap/(q_e*E)*1e9:.2f} nm")
print(f"Rough lattice constant: {lattice * 1e9:.1f} nm")
for ratio in (1.0, 0.5):
    print(f"Tunnel exponent, mass {ratio} m_e: {tunnel_exponent(ratio*m_e):.1f}")
    print(f"Tunnel rate, crude estimate, mass {ratio} m_e: "
          f"{tunnel_rate(ratio * m_e):.0e} 1/s")
print(f"Elementary charges to screen each end: {charges:.0f}")
print("PASS")
```

It prints:

```
Aspect ratio r: 10
Background permittivity eps_b: 10
Polarization P: 30 uC/cm2 = 0.3 C/m^2
Width and length: 10 nm, 100 nm
Eccentricity e: 0.994987
artanh(e): 2.993223
Depolarizing factor N: 0.020286
N from surface-charge integral: 0.020286
Slender-limit estimate of N: 0.019957
Background divisor 1+N(eps_b-1): 1.18257
Field coefficient kappa: 0.017154
kappa, boundary integral, 400 nodes: 0.017154
Relative shift, 200 to 400 nodes: 2.6e-06
Relative nonlinearity of potential: 2.4e-07
P/eps0: 338.8 MV/cm
DEPOLARIZING FIELD: 5.812 MV/cm = 0.5812 GV/m
Field if P were total polarization: 6.873 MV/cm
Field for eps_b = 5: 6.357 MV/cm
Field in sphere: 28.24 MV/cm
Field in film: 33.88 MV/cm
Film/needle ratio of fields: 5.83
Film/needle ratio of N: 49.3
Vacuum field at pole: 281 MV/cm
Rough susceptibility chi: 150
2*chi*kappa at r = 10: 5.15
Relaxed P/P0 at r = 10: 0.000
Relaxed P/P0 at r = 40: 0.614
Least aspect ratio for uniform polar state: 30.0
Intrinsic coercive field: 0.435 MV/cm
Depolarizing/coercive field: 13.4
Rough breakdown field: 2 MV/cm
Depolarizing/breakdown field: 2.9
End-to-end voltage: 58.1 V
Rough band gap: 3.2 eV
Length over which drop equals gap: 5.51 nm
Rough lattice constant: 0.4 nm
Tunnel exponent, mass 1.0 m_e: 39.6
Tunnel rate, crude estimate, mass 1.0 m_e: 3e+01 1/s
Tunnel exponent, mass 0.5 m_e: 28.0
Tunnel rate, crude estimate, mass 0.5 m_e: 3e+06 1/s
Elementary charges to screen each end: 147
PASS
```
